\section*{Cooling bias and the peaks of the bistable carbon pair in silicon}

\section{One pair at one freezing temperature}

Take a single interstitial-carbon substitutional-carbon pair in silicon. It has two configurations, A and B. Suppose that it changes freely between them above 57 K and not at all below. Let it be neutral during cooling, with B lower in energy than A by 0.020 eV. At 57 K the thermal energy is $kT=0.00491$ eV, so the ratio of A to B that freezes in is
\begin{equation}
e^{-0.020/0.00491}\approx 0.017 .
\end{equation}
Now let the pair hold one extra electron while it cools. A is then the lower configuration, by 0.040 eV, and the frozen ratio of B to A is
\begin{equation}
e^{-0.040/0.00491}\approx 0.0003 .
\end{equation}
The neutral pair ends in B and the negative pair in A. Each configuration binds an electron at its own depth, so each gives its own emission peak.

A diode's bias selects the charge. In n-type material at zero bias, electrons keep the pair negative. Reverse bias removes the free electrons, and the pair becomes neutral by emission. Bias thus acts through the charge state, at the temperature where the configuration freezes. Whether a later peak still shows the result depends on a second condition: the configuration must survive until that peak is measured.

\section{Why the stable configuration changes with charge}

Let $\epsilon_A$ and $\epsilon_B$ be the depths of the two acceptor levels below the conduction-band edge $E_c$. Binding an electron from the band edge lowers the energy by the depth, so for $X=A,B$
\begin{equation}
E(X^-)=E(X^0)+E_c-\epsilon_X .
\end{equation}
Define $D_0=E(A^0)-E(B^0)$ and $D_-=E(B^-)-E(A^-)$. Each is positive when the configuration named above is stable. Subtracting the two energies cancels $E_c$:
\begin{align}
D_- &=[E(B^0)-\epsilon_B]-[E(A^0)-\epsilon_A]\nonumber\\
&=\epsilon_A-\epsilon_B-D_0 .
\end{align}
With rough values for the pair, $D_-=0.17-0.11-0.02=0.04$ eV. The order reverses because A binds the electron more strongly than B by more than the neutral energy difference.

In p-type material the donor levels matter. If they lie at heights $h_X$ above the valence-band edge $E_v$, then $E(X^+)=E(X^0)-E_v-h_X$, and
\begin{equation}
D_+=E(B^+)-E(A^+)=h_A-h_B-D_0 .
\end{equation}
The rough heights 0.09 and 0.05 eV give $D_+=0.02$ eV. A is again stable when charged, so zero bias favours A and reverse bias favours B on this side too. The numbers below are for the n-type side unless stated.

\section{What the bias does to the charge}

For electron density $n$, capture cross-section $\sigma$ and mean thermal speed $v$, a neutral pair captures at the rate $\sigma v n$. The neutral state is taken as a spin singlet and the negative state as a doublet. For non-degenerate electrons with effective band density $N_c$, equilibrium requires
\begin{equation}
\frac{f_-}{f_0}=2\,\frac{n}{N_c}\,e^{\epsilon/kT}.
\end{equation}
Capture and emission balance in equilibrium, $\sigma v n f_0=e f_-$. Solving for the emission rate removes $n$:
\begin{equation}
e=\frac{\sigma v N_c}{2}\,e^{-\epsilon/kT}.
\label{emission}
\end{equation}

The example has $2\times10^{14}$ donors per cm$^3$ and $\sigma=10^{-14}$ cm$^2$. Near 55 K the Fermi level is 0.048 eV below the conduction band, above both acceptor levels, so at zero bias the pair is negative. Under reverse bias the model sets $n=0$ in the depleted slab. Capture stops, emission continues, and cooling from 160 K leaves the pair neutral well before conversion freezes.

\section{How much of each configuration freezes}

Let $m$ be the fraction in the less stable configuration, $E$ the barrier from it to the stable one, and $D$ the energy difference. For $m\ll1$,
\begin{equation}
\frac{dm}{dt}=-K\left(m-e^{-D/kT}\right),\qquad K=\nu e^{-E/kT},
\end{equation}
where $\nu$ is the attempt rate. Equal numbers of orientations are assumed for A and B. Cooling at rate $q$ means $dT=-q\,dt$. Let $u$ be the conversion integral still to come,
\begin{equation}
u(T)=\frac1q\int_0^T K(T')\,dT'
\simeq\frac{\nu kT^2}{Eq}e^{-E/kT}.
\end{equation}
The last form is leading order in $kT/E$. Since $du=-K\,dt$,
\begin{equation}
\frac{dm}{du}=m-e^{-D/kT},\qquad
\frac{d}{du}\left(me^{-u}\right)=-e^{-D/kT}e^{-u}.
\end{equation}
Integrating from $u=0$ (cold) to large $u$ (hot), where $me^{-u}$ vanishes, gives
\begin{equation}
m_{\rm cold}=\int_0^\infty e^{-D/kT(u)}e^{-u}\,du .
\end{equation}
Define $T_1$ by $u(T_1)=1$. Near $T_1$ the factor $T^2$ varies slowly compared with the exponential, so $u\simeq\exp[-(E/k)(1/T-1/T_1)]$. Raising this to the power $D/E$ gives $e^{-D/kT}=e^{-D/kT_1}u^{D/E}$, and therefore
\begin{equation}
m_{\rm cold}\simeq\Gamma\!\left(1+\frac DE\right)e^{-D/kT_1}.
\label{freeze}
\end{equation}

Take $E=0.15$ eV for both A$^0\to$B$^0$ and B$^-\to$A$^-$, with $\nu=10^{12}$ s$^{-1}$ and $q=0.1$ K/s. Then $T_1=57.0$ K in both charge states. For reverse-bias cooling, Eq.~(\ref{freeze}) gives an A fraction of 0.0160; integrating the full four-state rate equation gives 0.0159. For zero-bias cooling the B fractions are 0.00026 and 0.00027.

The time of biasing matters as well. A pair already in A$^-$ must lose its electron before the neutral route to B opens. Switching from zero to reverse bias at 75 K during cooling gives 98.4\% B, the same as reverse bias throughout. Switching at 50 K gives 0.03\% B: the electron is then held too firmly, and conversion is nearly frozen.

\section{A single heating ramp shows one peak or the other}

Fill the traps once at 30 K, apply reverse bias and heat at rate $q$. If the filled fraction $f$ decays at rate $r(T)$, then $df/dT=-rf/q$ and the emission signal is proportional to $rf$. Its maximum satisfies
\begin{equation}
0=\frac{d(rf)}{dT}=f\left(\frac{dr}{dT}-\frac{r^2}{q}\right),
\qquad r^2=q\frac{dr}{dT}.
\end{equation}

For B, $r$ is close to its emission rate $e_B$. For A there is a second route: A$^-$ can convert to B$^-$, which then emits. Write $k_{AB}$ and $k_{BA}$ for the conversion rates in the negative state. The populations $a$ of A$^-$ and $b$ of B$^-$ obey
\begin{align}
\dot a&=-(e_A+k_{AB})a+k_{BA}b,\\
\dot b&=k_{AB}a-(e_B+k_{BA})b .
\end{align}
B$^-$ empties much faster than A$^-$, so $\dot b\simeq0$ and $b=k_{AB}a/(e_B+k_{BA})$. Substitution gives
\begin{align}
r_A&=e_A+k_{AB}-\frac{k_{BA}k_{AB}}{e_B+k_{BA}}\nonumber\\
&=e_A+k_{AB}\frac{e_B}{e_B+k_{BA}} .
\label{escape}
\end{align}

With $q=0.1$ K/s the peak condition predicts 46.1 K for B and 68.0 K for A. The full ramp gives 46.1 K after reverse-bias cooling and 68.1 K after zero-bias cooling. In the first case 98.4\% of the pairs emit below 57 K; in the second, 0.2\% do. The two histories give nearly complementary spectra.

\section{Repeated pulses can erase the memory}

Deep-level transient spectroscopy refills the traps many times while the sample warms. For emission at rate $r$ after a complete filling, the difference between samples at $t_1$ and $t_2$ is
\begin{equation}
S=e^{-rt_1}-e^{-rt_2}.
\end{equation}
Setting $dS/dr=-t_1e^{-rt_1}+t_2e^{-rt_2}=0$ gives
\begin{equation}
r=\frac{\ln(t_2/t_1)}{t_2-t_1}.
\end{equation}
For 50 and 250 ms this is $\ln5/(0.200\ {\rm s})=8.05$ s$^{-1}$, where $S=0.535$. Heights below are such differences, in electrons per pair. The filling pulse lasts 10 ms and the reverse-bias interval 300 ms.

\subsection{The B peak keeps most of its memory}

The rate condition places the B peak at 55.0 K, and the scan, on a 0.5 K grid, at 54.5 K. Its height is 0.44 after reverse-bias cooling. After zero-bias cooling the largest signal between 45 and 65 K is 0.002. Most of that is the tail of A at the upper edge: scaling the A rates from 81.4 K to 65 K gives $r_A\approx0.011$ s$^{-1}$, and $r_A(t_2-t_1)\approx0.002$.

Full retention would give $0.984\times0.535=0.526$, so 16\% of the B signal is missing. About one percentage point of this comes from the scan's 0.5 K steps, which hold the pair at each temperature before the signal is read. The rest is mainly conversion: each pulse makes B$^-$, which can convert to A$^-$ before emitting. At 55 K this conversion rate is 0.0178 s$^{-1}$. The mean charged time per cycle is about 10 ms in the pulse plus 113 ms after it, a fraction $\phi\approx0.40$ of 310 ms. The conversion accumulated while warming to the peak is roughly
\begin{equation}
U\simeq\phi k_{BA}\frac{kT^2}{Eq}
\approx0.40\times0.0178\times17.4\approx0.12 .
\label{memory}
\end{equation}
This predicts a loss near 12\%. It is low because $\phi$ is larger at the lower temperatures passed on the way: integrating $\phi(T)k_{BA}(T)/q$ gives $U\approx0.17$ at 55 K. The peak therefore moves down to about 54.6 K, where $U\approx0.14$ and $S$ is about 1\% below its maximum, a loss near 15\% in all. Keeping nearly the full B peak therefore requires $U\ll1$; at larger $U$ the peak shrinks but can still distinguish the two histories. More generally, memory survives a pulsed scan if little conversion accumulates in any charge state the pair visits before the peak in question.

The reverse error, A turning into B, is suppressed here. At 55 K, A$^-$ emits at $2.5\times10^{-5}$ s$^{-1}$, so it stays charged between pulses, and A is the stable configuration when charged.

\subsection{The A peak forgets and follows the pulse length}

At the A peak, 81.4 K by the rate condition and 81.5 K in the scan, B$^-$ converts to A$^-$ at 516 s$^{-1}$. Direct emission from A is 6.35 s$^{-1}$ and conversion from A$^-$ to B$^-$ is 1.72 s$^{-1}$. Equation~(\ref{escape}) combines them into the 8.05 s$^{-1}$ window rate. A fit that treats this peak as pure emission from A would therefore assign about a fifth of the rate to the wrong process.

After emission, the neutral pair goes mostly to B whatever its history. During the next pulse capture is fast, and the A fraction relaxes from its initial value $f_0$ towards $f_{\rm eq}$:
\begin{equation}
f_A(t_p)=f_{\rm eq}-(f_{\rm eq}-f_0)e^{-(k_{AB}+k_{BA})t_p},
\end{equation}
with $f_{\rm eq}=k_{BA}/(k_{BA}+k_{AB})$. This is the solution of $\dot f_A=k_{BA}(1-f_A)-k_{AB}f_A$. At 82 K, starting from equilibrated neutral pairs, a 1 ms pulse gives $f_A=0.483$ both from this expression and from the full rate equation.

A 10 ms pulse lasts about five conversion times and nearly restores A. The A peak is 0.531 high after either cooling. With a 0.1 ms pulse and the other timings unchanged, it moves up to about 82.5 K and its height is 0.070 after either cooling. Capture is still complete; the pair has too little time to change configuration. Reading that small peak as a low pair density would be wrong by a factor of about eight.

\subsection{Two limits that separate the causes}

Raise both barriers to 0.30 eV, keeping the level depths and $\nu$. Conversion now freezes near 112 K, above both peaks. Neutral equilibrium there has an A fraction of about 0.11, which predicts an A peak near $0.11\times0.535=0.06$ after reverse-bias cooling. The scan gives 0.057, against 0.525 after zero-bias cooling. Slow conversion lets the A peak remember too.

Next restore the original barriers for A$^0\to$B$^0$ and B$^-\to$A$^-$, but set $D_0=-0.02$ eV, so that A is stable in both charge states. The largest signal between 45 and 65 K is then 0.0018 after either cooling. Changing the charge without reversing the stability produces no appreciable B peak.

\section{Size in a diode and neglected effects}

The capacitance signal comes from the slab that fills and empties. Let it extend from $x_0$ to $x_1$, and let $W$ be the reverse-bias depletion width with empty traps. A pair density $N_t$, when negative, removes positive charge from the slab. At fixed voltage the first moment of the charge is fixed, so the filled-trap width $W'$ obeys
\begin{equation}
N_dW'^2-N_t(x_1^2-x_0^2)=N_dW^2 .
\end{equation}
For $N_t\ll N_d$, writing $W'=W+\delta W$ gives $2N_dW\delta W\simeq N_t(x_1^2-x_0^2)$. Since $C\propto1/W$,
\begin{equation}
\frac{|\Delta C|}{C}\simeq\frac{N_t(x_1^2-x_0^2)}{2N_dW^2}.
\end{equation}
With a built-in voltage of 1 V and 5 V reverse bias, the depletion width grows from about 2.5 to 6.2 $\mu$m. The B level crosses the Fermi level about 0.6 $\mu$m inside each edge, so $x_0\approx1.9$ $\mu$m and $x_1\approx5.6$ $\mu$m. For $N_t=10^{12}$ cm$^{-3}$ the full step is 0.18\%. If every pair in the slab cooled as a neutral pair, the B peak would be $0.44\times0.18\%\approx0.08\%$. Near the outer edge this fails. Where the Fermi level lies less than $\epsilon_A-D_0=0.15$ eV below the band edge, A$^-$ is lower in energy than B$^0$ even under reverse bias. This strip, about 0.2 $\mu$m wide, freezes mostly in A and lowers the B peak by several per cent. The slab edges are gradual and differ somewhat for the A level, but pairs well outside the slab contribute almost nothing to either peak.

The field helps emission. An electron can be raised thermally to $zkT$ below the band edge and tunnel the rest of the way. In a uniform field $F$, with tunnelling mass $m_t$, the gain in the exponent is
\begin{equation}
z-\kappa z^{3/2},\qquad
\kappa=\frac{4\sqrt{2m_t}(kT)^{3/2}}{3e_0\hbar F},
\end{equation}
where $e_0$ is the elementary charge. The maximum is at $\sqrt z=2/(3\kappa)$ and equals $4/(27\kappa^2)=(e_0\hbar F)^2/[24m_t(kT)^3]$. At the slab's largest field, 0.013 MV/cm, and with the transverse mass $m_t=0.19m_0$, this exponential factor is 1.3 and moves the B peak down by about 0.6 K; averaging over the six valleys gives about 1.2 and 0.5 K. The exponent is small, so the prefactor matters. For a short-range level coupled to the band states in the field the exponential is the whole factor, whereas a one-dimensional sum over $z$ gives about 4.5. Direct tunnelling carries a factor $e^{-81}$. The largest junction field, 0.019 MV/cm, is far below the rough breakdown scale of 0.3 MV/cm.

Donor freeze-out is large: 46\% of the donors in neutral material are ionized at the B peak and 0.8\% at 30 K. Capture still takes only about 10 $\mu$s at 30 K in this model, which has no compensating acceptors. Compensation lowers the free-electron density and lengthens this time, and series resistance and slow donor response can disturb a real capacitance reading there.

\section{The real pair and how to measure it}

The level depths and the reversal of stability represent the real carbon pair; the depths are rough. The barriers, attempt rate and cross-section are plausible round values, not a fit. The pulsed result is sensitive to the barrier. Lowering it by 0.01 eV multiplies conversion at 55 K by about eight, raises $U$ in Eq.~(\ref{memory}) to about 1, and roughly halves the B peak in the pulsed scan. The peak moves down to about 53 K, where less conversion has accumulated but emission is slower than the window rate. About 40\% of the full-retention height remains, slightly more than the $e^{-U}\approx0.34$ suggested by $U\approx1.1$ at 55 K. If A had three times as many orientations as B, the B fraction after reverse-bias cooling would fall from 98\% to 95\%. On the p-type side, the same assumed barrier gives 1.6\% B after zero-bias cooling if the pair is fully charged. With shallow acceptors of the same density and depth as the donors in the example, the Fermi level near 57 K lies close to the donor level of B. Some pairs then stay neutral, and the B fraction is nearer 2\%. Irradiated silicon can also contain the vacancy-oxygen centre, whose acceptor level lies close to that of A, so the A peak alone is weak evidence for the pair.

These results suggest the following procedure, provided the defect follows this model.
\begin{itemize}
\item Before each run, warm the diode until conversion is fast, and set the bias there. In the example reverse bias must be on well above 68 K; 75 K suffices at 0.1 K/s.
\item Cool once at zero bias and once under reverse bias, with equal ramps. Fill once when cold and heat under reverse bias. Complementary peaks identify the bistable part.
\item In a pulsed scan, compare the B peak between histories. Faster heating reduces $U$ as $1/q$ at fixed pulse timing and peak temperature.
\item Vary the pulse length at the A peak. Growth by a large factor beyond the capture time points to conversion; slow capture at the edge of the depletion region also gives some growth, but only a few per cent in the example. Estimate the pair density from the long-pulse plateau, after allowing for overlapping centres.
\end{itemize}
The numerical output lists the values behind these estimates.

\section*{Computed values}
\begin{verbatim}
Rough inputs: acceptor depths A, B: 0.17 0.11 eV
Rough inputs: donor heights A, B above valence band: 0.09 0.05 eV
Splitting neutral, negative, positive: 0.020 0.040 0.020 eV
Barriers A0->B0, B-->A-: 0.15 0.15 eV
Attempt rate: 1e+12 1/s
Capture cross-section: 1e-14 cm2
Donor density: 2e+14 cm-3
Donor depth: 0.045 eV
Cooling and heating rate: 0.1 K/s
Cooling start and end: 160.0 30.0 K
Freezing temperature, neutral: 56.97 K
Freezing temperature, negative: 56.97 K
B fraction after zero-bias cooling: 0.000266; formula 0.000261
A fraction after reverse cooling: 0.01585; formula 0.01596
B fraction after reverse cooling: 0.9841
B fraction, reverse bias from 75 K, from 50 K: 0.9841, 0.000269
Single ramp, zero-cooled peak: 68.12 K; formula 68.01 K
Single ramp, reverse-cooled peak: 46.12 K; formula 46.10 K
Electrons lost below 57 K, zero/reverse: 0.001924, 0.9836
Sampling times and reverse interval: 50, 250, 300 ms
Rate window: 8.047 1/s
Filling pulse: 10 ms
Pulsed B peak: 54.5 K; rate-window formula 54.99 K
Pulsed A peak: 81.5 K; rate-window formula 81.40 K
B peak height, zero/reverse cooling: 0.002105, 0.4425
A peak height, zero/reverse cooling: 0.5308, 0.5308
A peak height with 0.1 ms pulse: 0.06953
B- to A- conversion rate at B peak: 0.01784 1/s
B- to A- conversion rate at A peak: 515.9 1/s
A emission rate at B peak: 2.548e-05 1/s
A direct emission rate at A peak: 6.352 1/s
A- to B- conversion rate at A peak: 1.722 1/s
A fraction after 1 ms pulse at 82 K: 0.4827; formula 0.4832
Control, 0.30 eV barriers, A peak zero/reverse: 0.5254, 0.0574
Control, A always stable, B peak zero/reverse: 0.001790, 0.001790
Built-in voltage, reverse bias: 1, 5 V
Depletion width at zero/reverse bias: 2543, 6229 nm
Transition-layer width for B: 635 nm
Pair density: 1.0e+12 cm-3; full capacitance step: 0.1782 percent
Ionized donor fraction at 30 K, B peak: 0.00770, 0.4650
Fermi depth below conduction band at B peak: 0.04762 eV
Electron density / band density at B peak: 4.319e-05
Largest field in probed slab: 0.01337 MV/cm
Largest junction field: 0.01927 MV/cm
Field emission factor: 1.324; B peak shift: -0.612 K
Direct-tunnelling exponent for B: 81.28
Reverse-cooled B fraction if A has 3x orientations: 0.9539
p-type zero-bias B fraction, same barrier assumed: 0.01596
\end{verbatim}
